# Matching NiSi (211) and (202) to Si (220): the condition for axiotaxy

## Problem

Nickel monosilicide, NiSi, is orthorhombic. In the Pnma setting its axes are $a=5.18$, $b=3.33$ and $c=5.61$ Å. Silicon is cubic with lattice parameter $A=5.43102$ Å. A NiSi film lies on a Si(001) wafer.

(a) Show that the (211) and (202) spacings of NiSi each agree with the Si (220) spacing within one percent.

(b) How must a NiSi grain be oriented for this agreement to produce registry across the interface? Which rotation of the grain remains free, and what happens if the interface is not flat?

(c) Does the agreement survive at a formation temperature of about 723 K, and over what distance is it useful?

## A tempting solution

The spacings are 1.921 Å for (211), 1.903 Å for (202) and 1.920 Å for Si (220), so part (a) holds. Planes of equal spacing should continue one another like the pages of two stacked books. The grain therefore places its (211) or (202) planes parallel to the interface, on top of silicon planes of the same spacing. The matched plane normal is the film normal, and the film has an ordinary fibre texture about that normal.

## Where it fails

The spacings are right; the orientation is wrong. Planes parallel to a flat interface never cut it. They leave no lines on it that could agree or disagree with lines from the other crystal. A stack with spacing 1.98 Å would sit on the silicon just as well as one with spacing 1.92 Å, so the numerical agreement would have no effect on registry.

The wafer contradicts the proposal as well. The normals of the Si {220} planes are the $\langle110\rangle$ directions, and none of these is normal to a (001) surface. Two lie in the surface and four are inclined at 45°, counting opposite directions once.

Registry must be judged from the lines in which the planes of both crystals meet the interface. This requires the plane normals as well as the spacings.

## Spacings from the lattice

Let $X,Y,Z$ be Cartesian coordinates along the three NiSi axes. The planes with indices $(hkl)$ are

$$
\frac{hX}{a}+\frac{kY}{b}+\frac{lZ}{c}=n,\qquad n\ \text{integer}.
$$

With $\mathbf g=(h/a,\,k/b,\,l/c)$ this reads $\mathbf g\cdot\mathbf r=n$. The vector $\mathbf g$ is normal to the planes. Moving a distance $d$ along it raises $\mathbf g\cdot\mathbf r$ by $|\mathbf g|d$, and the next plane is reached when this equals one. Hence

$$
d=\frac1{|\mathbf g|},\qquad
\frac1{d^2}=\frac{h^2}{a^2}+\frac{k^2}{b^2}+\frac{l^2}{c^2}.
$$

No factor $2\pi$ is included in $\mathbf g$. The relation is pure geometry and has the same form in atomic units.

For silicon all axes equal $A$, so

$$
\frac1{d_s^2}=\frac{2^2+2^2}{A^2}=\frac8{A^2},\qquad
d_s=\frac{5.43102}{\sqrt8}=1.9202\ \text{Å}.
$$

For NiSi the inverse squares of $a,b,c$ are 0.037268, 0.090180 and 0.031774 Å$^{-2}$. Therefore

$$
\frac1{d_{211}^2}=4(0.037268)+0.090180+0.031774=0.27103\ \text{Å}^{-2},
$$

$$
\frac1{d_{202}^2}=4(0.037268)+4(0.031774)=0.27617\ \text{Å}^{-2}.
$$

The inverse square roots are $d_{211}=1.9208$ Å and $d_{202}=1.9029$ Å. Define the mismatch relative to silicon, with $f$ for film and $s$ for silicon:

$$
m=\frac{d_f-d_s}{d_s}.
$$

Then $m_{211}=+0.04\%$ and $m_{202}=-0.90\%$, which proves part (a).

The axes are given to 0.01 Å, so each may be wrong by 0.005 Å. Over all combinations of these errors, $m_{211}$ runs from $-0.08\%$ to $+0.15\%$, and $m_{202}$ from $-0.99\%$ to $-0.81\%$. Both stay within one percent, the second barely. The sign of the (211) mismatch is not determined by the data. Published axes of NiSi differ by more than this rounding. A powder-diffraction set often used for films, 5.233, 3.258 and 5.659 Å, gives about $-0.05\%$ for (211) and $+0.05\%$ for (202). The size of the (202) mismatch used below belongs to the stated axes.

The order of the axes matters. Exchanging $a$ and $c$ turns (211) into (112), whose spacing is 1.982 Å and whose mismatch is $+3.2\%$. The (202) spacing is unchanged by the exchange, so it cannot reveal the error.

No other NiSi planes qualify. A mismatch below one percent requires $1/d^2$ between about 0.266 and 0.277 Å$^{-2}$. The upper limit allows at most $|h|=2$, $|k|=1$ and $|l|=2$. Among these few cases (211) and (202), with their sign variants, are the ones inside the window.

## Do atoms lie on these planes?

The indices (202) have a common factor of two. The repeat distance of the lattice along this normal is $d_{101}=2d_{202}$, so (202) describes a layering at half the lattice repeat. Whether the crystal has such a layering depends on its atoms. A measure for $N$ atoms of one element in the cell is

$$
S=\left|\frac1N\sum_{j=1}^{N}e^{2\pi i(hx_j+ky_j+lz_j)}\right|,
$$

where $x_j,y_j,z_j$ are fractions of the axes. If all atoms lie on equally spaced planes, all terms have the same phase and $S=1$.

Rough coordinates place Ni at $(0.01,\tfrac14,0.19)$ and $(0.49,\tfrac34,0.69)$ and at the two inverted positions. Inversion pairs each exponential with its complex conjugate, so the sum becomes a mean of cosines. For (202) the phases $2x+2z$ are 0.40 and 2.36:

$$
S=\left|\frac{\cos(2\pi\cdot0.40)+\cos(2\pi\cdot2.36)}2\right|
=\frac{0.809+0.637}2=0.72.
$$

For (101) the Ni value is 0.37, so the half spacing is the stronger layering of the nickel. For (211) the phases are 0.46 and 2.42, which gives $S=0.92$. The Si atoms of the silicide are less well layered, with $S$ near 0.3 for both sets. In both sets two of the four Si atoms lie within 0.03 of a spacing of the mean nickel planes and the other two about 0.3 of a spacing away. The matched planes thus carry the nickel and half of the silicon.

## Registry on an interface

Give each set of planes a phase that grows by $2\pi$ from one plane to the next. At a point $\mathbf r$ of the interface the phases are $2\pi\mathbf g_f\cdot\mathbf r$ and $2\pi\mathbf g_s\cdot\mathbf r$, apart from constants set by the relative position of the crystals. Their difference is

$$
\phi(\mathbf r)=2\pi\,\Delta\mathbf g\cdot\mathbf r+\text{constant},
\qquad \Delta\mathbf g=\mathbf g_f-\mathbf g_s .
$$

The plane traces are in registry where $\phi$ stays constant along the interface.

If $\Delta\mathbf g=0$, then $\phi$ is constant everywhere in space, and so on every surface, whatever its tilt or curvature. Equal spacing makes the two vectors equally long; parallel normals make them equal. This answers the first question of part (b): for registry on an interface of any shape, the NiSi (211) or (202) normal must point along a Si $\langle110\rangle$ direction, which on this wafer is inclined to the film normal or lies in the surface.

Rotating the grain about $\mathbf g_f$ leaves $\mathbf g_f$ unchanged. That rotation is therefore free as far as this match is concerned. Grains that share the direction $\mathbf g_f$ but differ in this rotation form a fibre texture whose axis is not the film normal. This is axiotaxy.

Now let the vectors be parallel but unequal in length. Let $\alpha$ be their angle to the normal of a flat interface. The component of $\Delta\mathbf g$ in the interface is $|\Delta\mathbf g|\sin\alpha$, and $\phi$ changes by $2\pi$ over the distance

$$
L=\frac1{|1/d_f-1/d_s|\sin\alpha}
=\frac{d_fd_s}{|d_f-d_s|\sin\alpha}.
$$

At $\alpha=0$ the period is infinite for any spacing, which is the fault in the tempting solution in algebraic form.

For (202) and an axis in the surface, $\alpha=90^\circ$,

$$
L=\frac{1.9029\times1.9202}{0.0173}\ \text{Å}\approx21\ \text{nm}.
$$

For the inclined axes, division by $\sin45^\circ$ gives 30 nm. The formula was also tested on an oblique cut with $\alpha=38.1^\circ$. The slow component in the product of the two plane waves had a period of 34.2 nm, equal to the value from the formula.

For (211) the rounding of the axes includes a perfect match, so there is no upper limit on $L$. The lower limit at $90^\circ$ is 129 nm.

Direction also has a tolerance. Two vectors of equal length $g$ at a small angle $\delta$ differ by $2g\sin(\delta/2)$. For $\delta=1^\circ$ this is $0.0175\,g$, about twice the effect of the (202) length mismatch. If that difference lies in the interface, the slip period is $1.92/0.0175$ Å, or 11 nm. A spacing match is of little use if the misalignment has such a component in the interface. For an axis lying in a flat surface, a tilt out of the surface changes the in-plane part only by $g(1-\cos\delta)$, and 1° then gives a period of about 1.3 µm. On a flat interface, however, a suitable small tilt helps. Only the in-plane parts of the vectors must agree, $\sin\alpha_f/d_f=\sin\alpha/d_s$, and for an inclined axis this is met by tilting $\mathbf g_f$ towards or away from the interface normal by about $|m|\tan\alpha$ radians. For (202) at 45° the tilt is 0.5°; even (112) matches in this sense after a tilt of 1.9°. The remaining $\Delta\mathbf g$ then points along the interface normal.

## Could two sets match at once?

Two non-parallel matched vectors would remove the free rotation. Different Si $\langle110\rangle$ axes make angles of 60° or 90°. Within the NiSi families {211} and {202} the angles are 39.0°, 40.0°, 70.5°, 71.8°, 84.3° and 85.4°. The closest approach is the angle between (202) and $(20\bar2)$:

$$
\cos\theta=\frac{4/a^2-4/c^2}{4/a^2+4/c^2}
=\frac{0.005494}{0.069042}=0.0796,
\qquad \theta=85.4^\circ .
$$

It misses 90° by 4.6°. If one pair of vectors is aligned, the second pair differs by at least about $2g\sin2.3^\circ=0.08\,g$, roughly nine times the (202) length mismatch. These families therefore provide one close match at a time.

This does not exclude epitaxy. Other planes may match, and on a flat interface $\Delta\mathbf g$ may point along the interface normal, where it does no harm.

## A curved interface

That last possibility shows what distinguishes axiotaxy. Consider a grain 40 nm wide, so of radius $R=20$ nm, over a parabolic pit of depth $H=10$ nm. Its surface is

$$
z=-H\left(1-\frac{\rho^2}{R^2}\right),
$$

where $\rho$ is the distance from the pit axis. Measure registry by $Q=|\langle e^{2\pi i\Delta\mathbf g\cdot\mathbf r}\rangle|$, averaged over the projected area. It is one for constant phase and small when the phase runs through several cycles.

First take a hypothetical film matched within the flat plane alone: $\Delta\mathbf g=(0,0,q)$, with $q$ equal to 20 percent of the normal component of an inclined silicon vector,

$$
q=\frac{0.2}{\sqrt2\,d_s}=0.0737\ \text{Å}^{-1}.
$$

On a flat interface $z$ is constant and $Q=1$. In the pit, the area inside radius $\rho$ is proportional to $\rho^2$, and $z$ is linear in $\rho^2$. Equal intervals of height therefore carry equal area, and

$$
Q=\left|\frac1H\int_{-H}^{0}e^{2\pi iqz}\,dz\right|
=\left|\frac{\sin(\pi qH)}{\pi qH}\right|.
$$

Here $qH=0.0737\times100=7.37$, which gives $Q=0.04$. The curvature has destroyed the registry.

Now align the matched normals along an inclined $\langle110\rangle$ axis. For (211), with the stated axes, $Q$ in the same pit is 1.00 to two decimals. For (202) it is 0.21. The second value is low because the grain is wider than the 30 nm slip period, so the phase completes more than a cycle even without the pit; on a flat disc of the same width $Q$ is lower still, 0.07. A mismatch of 0.9 percent lies within the criterion of part (a), yet rigid (202) planes with exactly parallel normals do not stay in registry across this grain. The 0.5° tilt described above restores $Q=1$ on a flat interface but gives only about 0.4 in the pit. Full registry on the curved interface would need elastic strain or misfit defects.

These values treat both crystals as rigid. They measure geometry and contain no interface energy. They also ignore how densely the plane traces cross the surface: the rim of this pit slopes at 45°, so the local angle to an inclined axis runs from 0 to 90°, and about 12% of the area lies within 20° of being parallel to the planes, although the mean trace density per unit area is almost that of the flat interface.

## At the formation temperature

To find the effect of small axial strains $e_i=\delta a_i/a_i$, write $(h_1,h_2,h_3)=(h,k,l)$ and $(a_1,a_2,a_3)=(a,b,c)$. Differentiating $1/d^2=\sum_i h_i^2/a_i^2$ gives

$$
-\frac{2\,\delta d}{d^3}=-2\sum_i\frac{h_i^2}{a_i^2}e_i .
$$

Multiplication by $-d^2/2$ yields

$$
\frac{\delta d}{d}=\sum_i w_ie_i,\qquad
w_i=\left(\frac{h_id}{a_i}\right)^2,\qquad \sum_iw_i=1 .
$$

The weights are 0.550, 0.333, 0.117 for (211) and 0.540, 0, 0.460 for (202).

Rough mean expansion coefficients of NiSi are $40$, $-40$ and $30\times10^{-6}$ K$^{-1}$ along $a,b,c$: the $b$ axis contracts on heating. For silicon take $4\times10^{-6}$ K$^{-1}$. From 300 to 723 K the NiSi strains are $+1.69\%$, $-1.69\%$ and $+1.27\%$, and silicon expands by 0.17%. To first order,

$$
\frac{\delta d_{211}}{d_{211}}=0.550(1.69)-0.333(1.69)+0.117(1.27)=0.52\%,
$$

$$
\frac{\delta d_{202}}{d_{202}}=0.540(1.69)+0.460(1.27)=1.50\%.
$$

The contraction of $b$ restrains the (211) spacing but does not enter (202). Adding the room-temperature mismatch and subtracting the silicon expansion gives $+0.38\%$ and $+0.43\%$. Inserting the changed axes in the full spacing formula gives $+0.35\%$ and $+0.41\%$; the small differences come from products of the strains with one another and with the starting mismatch, which the first-order sum omits.

With the stated axes both matches survive. This depends on the starting axes: the powder set quoted above, heated with the same coefficients, gives $+0.21\%$ for (211) but $+1.37\%$ for (202), which leaves the one-percent window near 600 K. When each NiSi coefficient is varied by a quarter, with the silicon coefficient and the starting axes held fixed, the (211) mismatch lies between $-0.06\%$ and $+0.76\%$, and the (202) mismatch between $+0.04\%$ and $+0.78\%$. With the central coefficients, (202) passes through a perfect match near 590 K.

The lead of (211) at room temperature, found with the stated axes, therefore does not carry over to formation: the two mismatches are then nearly equal, and the rough coefficients do not settle which is smaller. In the same rigid pit, held at its original dimensions, $Q$ becomes 0.70 for (211) and 0.59 for (202). The first has worsened and the second improved. Since $d_s/|d_f-d_s|=1/|m|$, the slip period is $L=d_f/(|m|\sin\alpha)$. For the inclined axes it is now roughly 80 nm for (211) and 70 nm for (202). This answers part (c): with the stated axes, exactly parallel normals and the central coefficients, the match is useful over tens of nanometres. For the inclined axes a tilt of about 0.2° removes the slip on a flat interface and raises $Q$ in the pit to about 0.9.

## Strain in the film

Let the film have equal in-plane strains $e$ and no stress along its normal. For an isotropic film with Young modulus $E$, Poisson ratio $\nu$ and in-plane stress $\sigma$, Hooke's law gives $e=(1-\nu)\sigma/E$ and a normal strain $e_\perp=-2\nu\sigma/E$. Eliminating $\sigma$,

$$
e_\perp=-\frac{2\nu}{1-\nu}\,e .
$$

To first order the spacing changes by the strain along the plane normal:

$$
\frac{\delta d}{d}=e\sin^2\alpha+e_\perp\cos^2\alpha
=e\left(\sin^2\alpha-\frac{2\nu}{1-\nu}\cos^2\alpha\right).
$$

For a rough tensile strain of 0.3% and $\nu=0.3$, $e_\perp=-0.26\%$. The change is $+0.02\%$ at 45°, where the two contributions nearly cancel, and $+0.30\%$ at 90°. In the second case the room-temperature (202) mismatch shrinks to about $-0.6\%$. A compressive strain of the same size would bring it to about $-1.2\%$, outside the one-percent criterion. The near-cancellation at 45° concerns the spacing alone. The same tensile strain turns the plane normal towards the film normal by $(e-e_\perp)\sin\alpha\cos\alpha$, about 0.16°, and the in-plane part of $\mathbf g_f$ shrinks by the full fraction $e$. For normals that were parallel before straining, the room-temperature slip period at 45° changes from about 750 to 80 nm for (211) and from 30 to 45 nm for (202). Equal strains of this size describe an average over many grains. A single NiSi grain is not isotropic: if it stayed clamped on cooling from 723 K, the expansion coefficients above would give in-plane strains between about $-1.9\%$ along $b$ and $+1.5\%$ along $a$, and $+1.3\%$ along an in-plane (202) normal.

## The real contact

The 723 K step is typical, roughly, of NiSi contact formation. The 40 nm grain is small for a continuous film, where grains can exceed 100 nm; the larger the grain, the more a residual mismatch must be taken up by strain, by defects or, for the inclined axes on a flat interface, by a small tilt. Axiotaxial texture is observed in NiSi films on silicon, but the geometry above does not prove that it must form. Nucleation, interface energy and competing orientations decide how much of the film adopts it. Real contacts also break the assumption of pure NiSi when platinum is added. Because the weights sum to one, a uniform lengthening of all axes by 0.5% would raise both mismatches by about 0.5 percentage points; the actual change depends on the alloy and on each axis.

For morphological stability the geometry suggests a conditional inference. If registry of these planes lowers the interface energy, a well-matched axiotaxial grain can keep that benefit while its interface curves. The benefit then does little to hold the interface flat. Whether this speeds the break-up of a film also depends on surface and grain-boundary energies and on diffusion, which spacings alone do not supply.

The numerical output below lists the main computed values.

## Calculated quantities

```
NiSi axes a, b, c: 5.18, 3.33, 5.61 angstrom
Si lattice parameter: 5.4310 angstrom
Si d(220): 1.9202 angstrom
1/a^2, 1/b^2, 1/c^2: 0.037268, 0.090180, 0.031774 angstrom^-2
NiSi 1/d^2 (211): 0.271028 angstrom^-2
NiSi d(211): 1.9208 angstrom
mismatch (211): +0.036 percent
  range from axis rounding of 0.005 angstrom: -0.078 to +0.150 percent
NiSi 1/d^2 (202): 0.276170 angstrom^-2
NiSi d(202): 1.9029 angstrom
mismatch (202): -0.900 percent
  range from axis rounding of 0.005 angstrom: -0.992 to -0.807 percent
all NiSi planes within 1 percent: [(2, 0, 2), (2, 1, 1)]
d(112), the result of exchanging a and c: 1.9821 angstrom
mismatch (112): +3.22 percent
rough coordinates x, z: Ni (0.01, 0.19), Si (0.18, 0.58) (fractions)
shortest Ni-Si distance from them: 2.28 angstrom
layering amplitude (2, 1, 1): Ni 0.92, Si 0.31 (1 = perfect)
layering amplitude (2, 0, 2): Ni 0.72, Si 0.34 (1 = perfect)
layering amplitude (1, 0, 1): Ni 0.37, Si 0.37 (1 = perfect)
oblique cut, alpha: 38.1 degrees
(202) slip period there: formula 34.2 nm, beat spectrum 34.2 nm
(202) slip period at alpha 45, 90 degrees: 29.9, 21.2 nm
(211) slip period at 90 degrees, shortest allowed by rounding: 129 nm
angles between Si <110> axes: [60.0, 90.0] degrees
angles within NiSi {211} and {202}: [39.0, 40.0, 70.5, 71.8, 84.3, 85.4] degrees
smallest angular misfit for two plane sets: 4.6 degrees
room and formation temperature: 300, 723 K
rough NiSi expansion along a, b, c: 40, -40, 30 1e-6/K
rough Si expansion: 4 1e-6/K
(2, 1, 1) strain weights a, b, c: 0.550, 0.333, 0.117
(2, 1, 1) mismatch at formation: +0.35 percent; coefficients varied by 25 percent: -0.06 to +0.76
(2, 0, 2) strain weights a, b, c: 0.540, 0.000, 0.460
(2, 0, 2) mismatch at formation: +0.41 percent; coefficients varied by 25 percent: +0.04 to +0.78
temperature of exact (202) match in this rough model: 590 K
grain width and pit depth: 40, 10 nm
film matched in flat plane only (normal part of g off by 20 percent):
  registry flat 1.00, pit 0.04
(2, 1, 1) registry in pit: room 1.00, formation 0.70
(2, 0, 2) registry in pit: room 0.21, formation 0.59
rough tensile film strain: 0.3 percent, Poisson ratio 0.3
  spacing change at alpha 45 degrees: +0.02 percent
  spacing change at alpha 90 degrees: +0.30 percent
```
